# Inertial Wrinkling of a Compressed Massless Sheet on Deep Liquid: test program

```python
"""
Inertial wrinkling of a compressed massless sheet on a deep inviscid liquid.
Result under test:
    sigma^2 = (F k^3 - D k^5) / rho
    fastest wavenumber k* = sqrt(3 F / (5 D)), sigma*^2 = (2/5) F k*^3 / rho
F: compressive force per width, D: bending stiffness, rho: liquid density,
k: wavenumber, sigma: growth rate of the small undulation.
Tests use round dimensionless parameters; the example is computed in SI
and printed in nm, eV and ns where these are convenient.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu


def growth_squared(k, force, stiffness, density):
    return (force * k**3 - stiffness * k**5) / density


def fastest_wavenumber(force, stiffness):
    return np.sqrt(3 * force / (5 * stiffness))


def fastest_growth(force, stiffness, density):
    k = fastest_wavenumber(force, stiffness)
    return np.sqrt(0.4 * force * k**3 / density)


F, D, rho = 2.1, 1.3, 0.7
k_star = fastest_wavenumber(F, D)
s2_star = fastest_growth(F, D, rho)**2

# --- Sheet energy from exact arc length and exact curvature ---------------
energy_error = 0.0
for k in (0.5 * k_star, k_star, 1.6 * k_star):
    amplitude = 0.01 / k
    x = np.arange(400) * 2 * np.pi / k / 400
    slope = amplitude * k * np.cos(k * x)
    second = -amplitude * k**2 * np.sin(k * x)
    stretch = np.sqrt(1 + slope**2)
    curvature = second / stretch**3
    exact = np.mean(D / 2 * curvature**2 * stretch - F * (stretch - 1))
    formula = amplitude**2 / 4 * (D * k**4 - F * k**2)
    energy_error = max(energy_error, abs(exact / formula - 1))
# Remaining difference is of order slope squared, 1e-4, times a small factor.
assert energy_error < 2e-3

# --- Liquid on a two-dimensional grid, coupled to the discrete sheet ------
WAVES_IN_BOX = 8.3          # deliberately not an integer
box = WAVES_IN_BOX * 2 * np.pi / k_star
modes = np.arange(2, 11)


def grid_operators(nx):
    """Surface potential -> vertical velocity, and sheet energy Hessian."""
    dx = box / nx
    nz = nx // 4            # about two fastest wavelengths deep
    eye = np.eye(nx)
    forward = np.roll(eye, 1, axis=1) - eye
    second_difference = -forward.T @ forward
    tx = diags([1, 1, -2, 1, 1], [-(nx - 1), -1, 0, 1, nx - 1],
               shape=(nx, nx))
    main = -2 * np.ones(nz)
    main[-1] = -1           # no flow through the bottom
    tz = diags([np.ones(nz - 1), main, np.ones(nz - 1)], [-1, 0, 1])
    laplace = (kron(tz, identity(nx)) + kron(identity(nz), tx)).tocsc()
    source = np.zeros((nx * nz, nx))
    source[:nx] = -eye
    below = splu(laplace).solve(source)[:nx]
    # mass balance of the half cell at the surface
    velocity = (eye - below - second_difference / 2) / dx
    bend = second_difference / dx**2
    tilt = forward / dx
    hessian = D * bend.T @ bend - F * tilt.T @ tilt
    return velocity, hessian


def grid_growth(operators, sheet_mass=0.0):
    """Squared growth rates of chosen modes, and the largest of all."""
    velocity, hessian = operators
    nx = len(velocity)
    inertia = np.eye(nx) + sheet_mass / rho * velocity
    matrix = np.linalg.solve(inertia, -velocity @ hessian / rho)
    values = []
    for n in modes:
        shape = np.cos(2 * np.pi * n * np.arange(nx) / nx)
        image = matrix @ shape
        value = shape @ image / (shape @ shape)
        assert np.max(np.abs(image - value * shape)) < 1e-6 * s2_star
        values.append(value)
    return np.array(values), np.linalg.eigvals(matrix).real.max()


coarse_ops, fine_ops = grid_operators(128), grid_operators(256)
coarse, _ = grid_growth(coarse_ops)
fine, largest = grid_growth(fine_ops)
assert abs(largest - fine.max()) < 1e-6 * s2_star
extrapolated = (4 * fine - coarse) / 3      # removes second-order grid error
k_modes = 2 * np.pi * modes / box
expected = growth_squared(k_modes, F, D, rho)
grid_error = np.max(np.abs(extrapolated - expected)) / s2_star
assert grid_error < 5e-3

# Peak position from a quartic through the five modes around it
near = modes >= 6
quartic = np.polyfit(modes[near] - 8.0, extrapolated[near], 4)
peak = minimize_scalar(lambda y: -np.polyval(quartic, y),
                       bounds=(-1, 1), method="bounded")
peak_ratio = (8 + peak.x) / WAVES_IN_BOX
height_ratio = np.sqrt(-peak.fun / s2_star)
assert abs(peak_ratio - 1) < 5e-3
assert abs(height_ratio - 1) < 5e-3

# Sheet mass per area adds to the liquid's rho/k
test_mass = 0.3 * rho / k_star
heavy = (4 * grid_growth(fine_ops, test_mass)[0]
         - grid_growth(coarse_ops, test_mass)[0]) / 3
heavy_formula = ((F * k_modes**2 - D * k_modes**4)
                 / (rho / k_modes + test_mass))
mass_error = np.max(np.abs(heavy - heavy_formula)) / s2_star
assert mass_error < 5e-3

# --- Viscous liquid under a sheet that does not move tangentially ---------
# Unit wavenumber and growth rate; w is the vertical velocity.
nu = 0.1


def viscous_equations(z, y):
    fourth = ((2 * nu + 1) * y[2] - (nu + 1) * y[0]) / nu
    return np.vstack((y[1], y[2], y[3], fourth))


def viscous_boundary(bottom, top):
    return np.array([bottom[0], bottom[1], top[0] - 1, top[1]])


z_mesh = np.linspace(-10, 0, 300)
flow = solve_bvp(viscous_equations, viscous_boundary, z_mesh,
                 np.zeros((4, z_mesh.size)), tol=1e-7, max_nodes=20000)
assert flow.success
numerical_mass = -nu * flow.sol(0.0)[3]     # -pressure / (rho * acceleration)
formula_mass = 1 / (1 - 1 / np.sqrt(1 + 1 / nu))
viscous_error = abs(numerical_mass / formula_mass - 1)
assert viscous_error < 1e-4

# --- Example: silicon nitride film on water, rough typical values ---------
nm, eV = 1e-9, const.e
modulus, film_density = 270e9, 3000.0
thickness, strain = 200 * nm, 1e-4
water_density, viscosity = 1000.0, 1e-3
tension, sound_speed = 0.07, 1500.0
force = modulus * thickness * strain
stiffness = modulus * thickness**3 / 12
film_mass = film_density * thickness
k0 = fastest_wavenumber(force, stiffness)
s0 = fastest_growth(force, stiffness, water_density)
wavelength = 2 * np.pi / k0


def corrected_growth(k, mass=0.0, eta=0.0, gamma=0.0, gravity=0.0):
    drive = ((force - gamma) * k**2 - stiffness * k**4
             - water_density * gravity)

    def balance(s):
        ratio = 0.0
        if eta > 0:
            ratio = k / np.sqrt(k**2 + s * water_density / eta)
        liquid_mass = water_density / (k * (1 - ratio))
        return (s**2 * (liquid_mass + mass) - drive) / (force * k0**2)

    return brentq(balance, 1e-5 * s0, 3 * s0, xtol=1e-9 * s0)


def corrected_peak(**effects):
    """Wavelength and growth rate relative to the simple theory."""
    best = minimize_scalar(
        lambda q: -corrected_growth(q * k0, **effects) / s0,
        bounds=(0.6, 1.2), method="bounded", options={"xatol": 1e-7})
    return 1 / best.x, -best.fun


plain = corrected_peak()
assert abs(plain[0] - 1) < 1e-4 and abs(plain[1] - 1) < 1e-6
all_effects = dict(mass=film_mass, eta=viscosity, gamma=tension,
                   gravity=const.g)
cases = [("sheet mass", dict(mass=film_mass)),
         ("no-slip viscosity", dict(eta=viscosity)),
         ("surface tension", dict(gamma=tension)),
         ("all with gravity", all_effects)]
full_amplitude = 2 * np.sqrt(strain) / k0
bending_strain = thickness / 2 * k0**2 * full_amplitude
wave_distance = np.sqrt(modulus / film_density) / s0

print("TESTS (dimensionless)")
print(f"sheet energy, largest relative error: {energy_error:.1e}")
print(f"grid sigma^2, largest error / peak: {grid_error:.1e}")
print(f"grid peak wavenumber / formula: {peak_ratio:.4f}")
print(f"grid peak growth rate / formula: {height_ratio:.4f}")
print(f"sheet-mass formula, error / peak: {mass_error:.1e}")
print(f"no-slip formula, relative error: {viscous_error:.1e}")
print("INPUTS (rough typical material values)")
print(f"film plane-strain modulus: {modulus / 1e9:.0f} GPa")
print(f"film density: {film_density:.0f} kg/m^3")
print(f"film thickness: {thickness / nm:.0f} nm")
print(f"compressive strain, from the freely floating film: {strain:.1e}")
print(f"water density: {water_density:.0f} kg/m^3")
print(f"water viscosity: {viscosity * 1e3:.1f} mPa s")
print(f"water surface tension: {tension * nm**2 / eV:.3f} eV/nm^2")
print(f"water sound speed: {sound_speed:.0f} m/s")
print("SIMPLE THEORY")
print(f"F: {force * nm**2 / eV:.2f} eV/nm^2")
print(f"D: {stiffness / eV:.4e} eV")
print(f"cutoff wavenumber: {np.sqrt(force / stiffness) * nm:.4e} 1/nm")
print(f"fastest wavenumber: {k0 * nm:.4e} 1/nm")
print(f"fastest wavenumber x thickness: {k0 * thickness:.5f}")
print(f"fastest wavelength: {wavelength / nm:.0f} nm")
print(f"fastest wavelength: {wavelength / 1e-10:.3e} angstrom")
print(f"largest growth rate: {s0 * 1e-9:.4e} 1/ns")
print(f"growth time 1/sigma*: {1e9 / s0:.1f} ns")
print("NEGLECTED EFFECTS (change of wavelength, growth rate)")
for name, effects in cases:
    length_ratio, rate_ratio = corrected_peak(**effects)
    print(f"{name}: {100 * (length_ratio - 1):+.2f} %, "
          f"{100 * (rate_ratio - 1):+.2f} %")
print(f"gravity rho g/(F k*^2): "
      f"{water_density * const.g / (force * k0**2):.1e}")
print(f"surface tension / F: {tension / force:.4f}")
print(f"sheet mass / liquid mass: {film_mass * k0 / water_density:.4f}")
print(f"compressibility (sigma*/(c k*))^2: "
      f"{(s0 / (sound_speed * k0))**2:.1e}")
print(f"amplitude to take up all strain (not reached): {full_amplitude / nm:.0f} nm")
print(f"largest slope there: {k0 * full_amplitude:.4f}")
print(f"bending strain there: {bending_strain:.2e}")
print(f"in-plane wave travel in 1/sigma*, dry film: {wave_distance / nm:.2e} nm")
print(f"same distance / wavelength: {wave_distance / wavelength:.0f}")
print("all tests passed")
```

It prints:

```
TESTS (dimensionless)
sheet energy, largest relative error: 1.4e-04
grid sigma^2, largest error / peak: 4.0e-04
grid peak wavenumber / formula: 1.0001
grid peak growth rate / formula: 1.0001
sheet-mass formula, error / peak: 3.2e-04
no-slip formula, relative error: 1.1e-08
INPUTS (rough typical material values)
film plane-strain modulus: 270 GPa
film density: 3000 kg/m^3
film thickness: 200 nm
compressive strain, from the freely floating film: 1.0e-04
water density: 1000 kg/m^3
water viscosity: 1.0 mPa s
water surface tension: 0.437 eV/nm^2
water sound speed: 1500 m/s
SIMPLE THEORY
F: 33.70 eV/nm^2
D: 1.1235e+09 eV
cutoff wavenumber: 1.7321e-04 1/nm
fastest wavenumber: 1.3416e-04 1/nm
fastest wavenumber x thickness: 0.02683
fastest wavelength: 46832 nm
fastest wavelength: 4.683e+05 angstrom
largest growth rate: 2.2839e-03 1/ns
growth time 1/sigma*: 437.8 ns
NEGLECTED EFFECTS (change of wavelength, growth rate)
sheet mass: +0.51 %, -3.79 %
no-slip viscosity: +0.67 %, -4.62 %
surface tension: +0.65 %, -1.62 %
all with gravity: +1.78 %, -9.45 %
gravity rho g/(F k*^2): 1.0e-07
surface tension / F: 0.0130
sheet mass / liquid mass: 0.0805
compressibility (sigma*/(c k*))^2: 1.3e-04
amplitude to take up all strain (not reached): 149 nm
largest slope there: 0.0200
bending strain there: 2.68e-04
in-plane wave travel in 1/sigma*, dry film: 4.15e+06 nm
same distance / wavelength: 89
all tests passed
```
